**Formal polarization of zincblende, layered hexagonal and wurtzite structures**

With $\mathbf n$ along the axial cation-to-anion bond, $A=\sqrt3a^2/2$ the in-plane cell area, $Z$ the cation valence and $p=\mathbf P\cdot\mathbf n\,A/e$, zincblende whose valence electrons fill anion-derived bands or bond pairs has $p=Z/4$ and the layered hexagonal structure H (wurtzite at $u=1/2$) has $p=0$, both modulo 1, while point-charge wurtzite has $p=2Z(1/2-u)$. The program asserts the symmetry-allowed values by a brute-force space-group search, and the point-charge values of zincblende and H by dipole sums with random cell assignments. It asserts with $sp^3$ tight-binding Berry phases that $p$ is pinned in zincblende and H, is unpinned by an anion displacement, and ends near $3/4$ on a gapped path from H to ideal wurtzite for $Z=3$. Interface charges $\sigma$ from the macroscopic field jump of explicit charge planes are asserted to equal the difference of formal polarizations modulo $e/A$. For a layer under biaxial strain $\epsilon$, finite differences test the improper $e_{31}$, $e_{33}$ and the leading errors in $\sigma$: order $\epsilon^2$ for the H reference with improper $e_{31}$, $2\epsilon P_{\rm ZB}$ for a zincblende zero with improper $e_{31}$, and $-2\epsilon P_{\rm ZBref}$ with proper $e_{31}$, where $P_{\rm ZB}=Ze/4A$ and $P_{\rm ZBref}$ is the wurtzite value minus $P_{\rm ZB}$. For model lattice constants 3.20 Å and 3.10 Å the output gives $P_{\rm ZB}=1.355$ and $1.444$ C/m², and $\sigma=0.194$ C/m² against 0.201, 0.290 and 0.201 C/m² for the three schemes.

## Numerical check

```python
# Result under test. n = [111] = [0001] (axial cation->anion bond), a = hexagonal lattice
# constant, A = sqrt(3) a^2/2, Z = cation valence, p = (P.n) A/e = reduced formal polarization.
# Zincblende (ZB), anion-derived filled bands or bond pairs: p = Z/4 mod 1. Layered hexagonal (H, wurtzite with u = 1/2): p = 0 mod 1.
# Point-charge wurtzite (WZ): p = 2Z(1/2-u). Interface charge sigma = P_below - P_above mod e/A.
# For a layer under biaxial strain eps, taking ZB as zero costs 2 eps P_ZB (improper e31)
# or -2 eps P_ZBref (proper e31); the H reference with improper e31 errs at order eps^2.
# Lengths in angstrom, energies in eV, polarization in C/m^2.
import itertools
import numpy as np
from scipy.constants import e
from scipy.optimize import brentq

S3 = np.sqrt(3.0)
rng = np.random.default_rng(1)
nhat = np.ones(3) / S3
def off(x, m=1.0): return abs((x + m / 2) % m - m / 2)   # distance to a multiple of m
def quantum(a): return e / (S3 / 2 * a * a * 1e-20)
def per_cm2(s): return s / e * 1e-4
def fcc(ac): return ac / 2 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
def hexcell(a, c): return np.array([[a, 0, 0], [-a / 2, a * S3 / 2, 0], [0, 0, c]])
def wz_red(u):
    cat = np.array([[1 / 3, 2 / 3, 0], [2 / 3, 1 / 3, .5]])
    return cat, cat + [0, 0, u]

# ---- symmetry-allowed reduced polarizations, by brute force on a 1/12 grid
allM = np.array(list(itertools.product((-1, 0, 1), repeat=9))).reshape(-1, 3, 3)
grid = np.array(list(itertools.product(range(12), repeat=3)))
def same(x, y):
    d = x[:, None, :] - y[None, :, :]
    return np.all((np.abs(d - np.round(d)).max(-1) < 1e-8).any(1))
def allowed(lat, cat, an):
    G = lat @ lat.T
    keep = np.abs(allM.transpose(0, 2, 1) @ G @ allM - G).max((1, 2)) < 1e-8
    ops = [M for M in allM[keep] if any(
        same(cat @ M.T + t - M @ cat[0], cat) and same(an @ M.T + t - M @ cat[0], an) for t in cat)]
    ok = np.ones(len(grid), bool)
    for M in ops:
        ok &= ((grid @ M.T - grid) % 12 == 0).all(1)
    return len(ops), [tuple(int(i) for i in g) for g in grid[ok]]
nz, fz = allowed(fcc(1.0), np.zeros((1, 3)), np.full((1, 3), .25))
nh, fh = allowed(hexcell(1, 1.3), *wz_red(.5))
nw, fw = allowed(hexcell(1, 1.6), *wz_red(.38))
assert nz == 24 and fz == [(3 * m,) * 3 for m in range(4)]
assert nh == 24 and fh == [(0, 0, 0), (0, 0, 6)]
assert nw == 12 and fw == [(0, 0, m) for m in range(12)]
print("point-group orders ZB, H, WZ:", nz, nh, nw)
print("ZB allowed dipoles, fcc reduced:", [round(g[0] / 12, 2) for g in fz], "x (1,1,1)")
print("H allowed p:", [g[2] / 12 for g in fh], "; WZ allowed grid values of p:", len(fw), "of 12")

# ---- explicit dipole sums with random cell assignments
a0 = 3.20; ac = a0 * np.sqrt(2); F = fcc(ac); tau = ac / 4 * np.ones(3); A0 = S3 / 2 * a0 ** 2
def p_dipole(lat, pos, q, n):
    r = pos + rng.integers(-3, 4, (len(q), 3)) @ lat + rng.normal(size=3)
    return (q @ r) @ n * A0 / abs(np.linalg.det(lat))
hex3 = np.array([F[0] - F[2], F[1] - F[2], F.sum(0)])
c3 = np.array([k * F[2] for k in range(3)])
bonds = .6 * np.array([tau, tau - F[0], tau - F[1], tau - F[2]])   # pairs round the cation
Hl = hexcell(a0, 1.3 * a0); Hp = np.vstack(wz_red(.5)) @ Hl
for Z in (1, 2, 3, 4):
    for _ in range(20):
        pz = p_dipole(F, np.array([0 * tau, tau]), np.array([Z, -Z]), nhat)
        assert off(pz - Z / 4) < 1e-9
        assert off(p_dipole(hex3, np.vstack([c3, c3 + tau]), np.repeat([Z, -Z], 3), nhat) - Z / 4) < 1e-9
        assert off(p_dipole(F, np.vstack([0 * tau, tau, bonds]),
                            np.array([Z, 8 - Z, -2, -2, -2, -2]), nhat) - Z / 4) < 1e-9
        ph = p_dipole(Hl, Hp, np.repeat([Z, -Z], 2), np.array([0, 0, 1.]))
        assert off(ph) < 1e-9
    print(f"Z = {Z}: p(ZB) mod 1 = {round(pz, 8) % 1:.4f}, p(H) mod 1 = {round(ph, 8) % 1:.4f}")
c4 = np.vstack([np.zeros(3), F])
cubic = sorted({float(round(p_dipole(ac * np.eye(3), np.vstack([c4, c4 + tau]),
                np.repeat([3, -3], 4), nhat), 8) % 1) for _ in range(200)})
assert np.allclose(cubic, [0, .25, .5, .75])
print("cubic-cell values of p mod 1 (Z = 3, spurious quantum e/4A):", cubic)

# ---- sp3 tight-binding Berry phases, Z = 3
ES_A, EP_A, EP_C, HOP, BETA = -12., 0., 9., (-2., 2.5, 4., -1.), 3.
d0 = a0 * np.sqrt(3 / 8); CUT = 1.1 * a0
print(f"TB levels (eV): anion s {ES_A}, p {EP_A}; cation s 3.0 or -2.0, p {EP_C}")
print(f"TB ss, sp, pp_sigma, pp_pi (eV) {HOP} x exp(-{BETA}(d/d0-1)), d0 = {d0:.4f} A, cut {CUT:.2f} A")
def berry(lat, cat, an, es_c, scale, nperp, ns):
    """Sum of Wannier centres per spin (reduced, third axis, mod 1) and the band gap."""
    B = 2 * np.pi * np.linalg.inv(lat).T
    g = np.arange(nperp) / nperp
    k = np.stack(np.meshgrid(g, g, np.arange(ns) / ns, indexing='ij'), -1) @ B
    nc = len(cat); N = 8 * nc
    V = np.zeros(k.shape[:3] + (N, N), complex)
    ss, sp, ps, pp = HOP
    for i, j in itertools.product(range(nc), repeat=2):
        for R in itertools.product(range(-2, 3), repeat=3):
            v = an[j] + np.array(R) @ lat - cat[i]; d = np.linalg.norm(v)
            if d < CUT:
                l = v / d; T = np.zeros((4, 4))
                T[0, 0] = ss; T[0, 1:] = sp * l; T[1:, 0] = -sp * l
                T[1:, 1:] = (ps - pp) * np.outer(l, l) + pp * np.eye(3)
                T *= scale * np.exp(-BETA * (d / d0 - 1))
                V[..., 4 * i:4 * i + 4, 4 * (nc + j):4 * (nc + j) + 4] += np.exp(1j * k @ v)[..., None, None] * T
    onsite = np.diag([es_c, EP_C, EP_C, EP_C] * nc + [ES_A, EP_A, EP_A, EP_A] * nc)
    E, U = np.linalg.eigh(V + V.conj().swapaxes(-1, -2) + onsite)
    U = U[..., :N // 2]
    close = np.exp(-1j * np.repeat(np.vstack([cat, an]) @ B[2], 4))[:, None]
    U = np.concatenate([U, close * U[:, :, :1]], axis=2)
    w = []
    for s in (2, 1):
        W = U[:, :, ::s]
        z = np.linalg.det(W[:, :, :-1].conj().swapaxes(-1, -2) @ W[:, :, 1:]).prod(-1).conj()
        z = z / abs(z); mean = np.angle(z.mean()); dev = np.angle(z * np.exp(-1j * mean))
        assert abs(dev).max() < 2.5
        w.append((mean + dev.mean()) / (2 * np.pi))
    step = (w[1] - w[0] + .5) % 1 - .5
    return w[1] + step / 3, E[..., N // 2].min() - E[..., N // 2 - 1].max()   # Richardson
L111 = np.array([F[0] - F[2], F[1] - F[2], F[2]]); dsp = F[2] @ nhat
def p_zb(es_c, shift):
    t = tau + shift * nhat
    w, gap = berry(L111, np.zeros((1, 3)), t[None], es_c, 1., 12, 48)
    return 5 * (t @ nhat) / dsp - 2 * w, gap
for es_c in (3., -2.):
    p0, gap = p_zb(es_c, 0.)
    assert gap > max(es_c - EP_A - 1e-9, .5) and off(p0 + 9 / 4, 2) < 3e-3   # mesh error
    dp = (p_zb(es_c, .05)[0] - p_zb(es_c, -.05)[0] + 1) % 2 - 1
    assert abs(dp) > .02
    print(f"TB ZB, cation s {es_c} eV: gap {gap:.3f} eV, p mod 1 = {p0 % 1:.4f}, anion Z* = {dp * dsp / .1:.3f}")
Lw = hexcell(a0, a0 * np.sqrt(8 / 3)); us = np.linspace(.5, .375, 7)
def wz_run(u, scale):
    cat, an = wz_red(u)
    return berry(Lw, cat @ Lw, an @ Lw, 3., scale, 6, 20)
runs = np.array([wz_run(u, 1.) for u in us])
assert off(runs[0, 0]) < 1e-8 and runs[:, 1].min() > 3 - 1e-9
wpath = np.unwrap(2 * np.pi * runs[:, 0]) / (2 * np.pi)
ppath = 10 * (us - .5) - 2 * (wpath - wpath[0])
assert abs(ppath[-1] - .75) < .1 and np.abs(np.diff(wpath)).max() < .35
pweak = 3 * .5 + 5 * (2 * .42 + .5) - 2 * wz_run(.42, .02)[0]
assert off(pweak - 6 * (.5 - .42)) < 1e-3
print(f"TB H: p mod 1 = {round(9 - 2 * runs[0, 0], 7) % 1:.6f}; least gap on path H->WZ {runs[:, 1].min():.3f} eV")
print("TB path u:", np.round(us, 4).tolist())
print("TB path p:", (np.round(ppath, 4) + 0.).tolist())
print(f"TB weak hopping, u = 0.42: p mod 1 = {pweak % 1:.4f}")

# ---- interface charge (e/A) from the macroscopic field jump of explicit charge planes
def planes(period, basis, n=12):
    pl = sorted((round(z + m * period, 12), q) for m in range(n) for z, q in basis)
    while pl[0][1] > 0: pl.pop(0)
    while pl[-1][1] < 0: pl.pop()
    return np.array(pl), period
def wz_pl(c, u, Z): return planes(c, [(0, Z), (c / 2, Z), (u * c, -Z), ((u + .5) * c, -Z)])
def zb_pl(Z): return planes(dsp, [(0, Z), (tau @ nhat, -Z)])
def sigma(low, up, gap=2.0, swap=None):
    lo, hi = low[0].copy(), up[0].copy()
    if swap is not None: lo[-1, 1] = swap
    hi[:, 0] += lo[-1, 0] + gap - hi[0, 0]
    z, q = np.vstack([lo, hi]).T
    phi = lambda x: -.5 * np.sum(q * np.abs(x - z))
    field = lambda r, L: -(phi(r[:, 0].mean() + L) - phi(r[:, 0].mean())) / L
    return field(hi, up[1]) - field(lo, low[1])
s1 = sigma(wz_pl(Lw[2, 2], .375, 3), zb_pl(3)); s2 = sigma(wz_pl(1.3 * a0, .5, 3), zb_pl(3), 2.4)
s3 = sigma(zb_pl(3), zb_pl(2)); s4 = sigma(zb_pl(3), zb_pl(2), swap=2)
assert abs(s1) < 1e-9 and abs(s2 + .75) < 1e-9 and abs(s3 - .25) < 1e-9 and abs(s3 - s4 - 1) < 1e-9
print(f"sigma (e/A): ideal WZ/ZB {abs(s1):.4f}, H/ZB {s2:.4f}")
print(f"sigma (e/A): Z=3 under Z=2, two terminations {s3:.4f}, {s4:.4f}")

# ---- worked example
Z, an_, rn, am, rm, nu = 3, 3.20, 1.63, 3.10, 1.60, .5
cm = am * rm
def u_bond(a, c): return brentq(lambda u: u * c - np.hypot(a / S3, (.5 - u) * c), .3, .5, xtol=1e-15)
def P_H(a, c):   # dipole sum on the branch that vanishes at u = 1/2
    u = u_bond(a, c)
    dip = Z * (0 + c / 2) - Z * ((u - .5) * c + u * c)
    return e * dip / abs(np.linalg.det(hexcell(a, c))) * 1e20
def P_ZB(a): return Z * quantum(a) / 4
assert abs(P_ZB(a0) - S3 * e / (2 * a0 ** 2 * 1e-20)) < 1e-12
print(f"model: Z = {Z}, nu = {nu}")
for name, a, r in (("substrate", an_, rn), ("layer", am, rm)):
    u = u_bond(a, a * r)
    assert abs(u - .25 - 1 / (3 * r * r)) < 1e-12
    assert abs(P_H(a, a * r) - P_ZB(a) - 2 * Z * (.375 - u) * quantum(a)) < 1e-12
    print(f"{name}: a = {a:.2f} A, c/a = {r:.2f}, u = {u:.5f}, A = {S3 / 2 * a * a:.4f} A^2")
    print(f"{name}: e/A = {quantum(a):.4f}, P_ZB = {P_ZB(a):.4f} C/m^2 = {per_cm2(P_ZB(a)):.3e} e/cm^2")
    print(f"{name}: P_H = {P_H(a, a * r):.4f}, P_ZBref = {P_H(a, a * r) - P_ZB(a):.4f} C/m^2")
e33 = 4 * Z / 3 / rm ** 2 * quantum(am); e31p = -e33 / 2; e31i = e31p - P_H(am, cm); h = 1e-5
assert abs((P_H(am * (1 + h), cm) - P_H(am * (1 - h), cm)) / (4 * h) - e31i) < 1e-6
assert abs((P_H(am, cm * (1 + h)) - P_H(am, cm * (1 - h))) / (2 * h) - e33) < 1e-6
def schemes(eps):
    a = am * (1 + eps); c = cm * (1 - nu * eps)
    exact = quantum(a) * sigma(wz_pl(a * rn, u_bond(a, a * rn), Z), wz_pl(c, u_bond(a, c), Z))
    dH = P_H(a, a * rn) - P_H(am, cm); dZ = dH - P_ZB(a) + P_ZB(am)
    piezo = lambda e31: 2 * e31 * eps - e33 * nu * eps
    return exact, np.array([dH - piezo(e31i), dZ - piezo(e31i), dZ - piezo(e31p)])
err = lambda x: schemes(x)[1] - schemes(x)[0]
slope = (err(1e-3) - err(-1e-3)) / 2e-3
PZref = P_H(am, cm) - P_ZB(am)
assert np.allclose(slope, [0, 2 * P_ZB(am), -2 * PZref], atol=2e-4)   # cubic terms remain
assert abs(err(2e-3)[0] / err(1e-3)[0] - 4) < .05
eps = an_ / am - 1; ex, sc = schemes(eps)
print(f"layer: e33 = {e33:.4f}, e31 proper = {e31p:.4f}, improper = {e31i:.4f} C/m^2")
print(f"strain eps = {eps:.5f}, eps3 = {-nu * eps:.5f}, strained u = {u_bond(an_, cm * (1 - nu * eps)):.5f}")
print(f"P_ZB(layer) - P_ZB(substrate) = {P_ZB(am) - P_ZB(an_):.4f} C/m^2")
print(f"2 eps P_ZB = {2 * eps * P_ZB(am):.4f}, -2 eps P_ZBref = {-2 * eps * PZref:.4f} C/m^2")
print("d(error)/d(eps) at eps=0, schemes a, b, c (C/m^2):", (np.round(slope, 3) + 0.).tolist())
print(f"sigma exact = {ex:.4f} C/m^2 = {per_cm2(ex):.3e} e/cm^2")
for lab, s in zip(("(a) H, improper", "(b) ZB, improper", "(c) ZB, proper"), sc):
    print(f"sigma {lab} = {s:.4f} C/m^2, error {s - ex:+.4f} C/m^2 = {per_cm2(s - ex):+.2e} e/cm^2")
print("every check passed")
```

Output:

```
point-group orders ZB, H, WZ: 24 24 12
ZB allowed dipoles, fcc reduced: [0.0, 0.25, 0.5, 0.75] x (1,1,1)
H allowed p: [0.0, 0.5] ; WZ allowed grid values of p: 12 of 12
Z = 1: p(ZB) mod 1 = 0.2500, p(H) mod 1 = 0.0000
Z = 2: p(ZB) mod 1 = 0.5000, p(H) mod 1 = 0.0000
Z = 3: p(ZB) mod 1 = 0.7500, p(H) mod 1 = 0.0000
Z = 4: p(ZB) mod 1 = 0.0000, p(H) mod 1 = 0.0000
cubic-cell values of p mod 1 (Z = 3, spurious quantum e/4A): [0.0, 0.25, 0.5, 0.75]
TB levels (eV): anion s -12.0, p 0.0; cation s 3.0 or -2.0, p 9.0
TB ss, sp, pp_sigma, pp_pi (eV) (-2.0, 2.5, 4.0, -1.0) x exp(-3.0(d/d0-1)), d0 = 1.9596 A, cut 3.52 A
TB ZB, cation s 3.0 eV: gap 7.197 eV, p mod 1 = 0.7500, anion Z* = -3.283
TB ZB, cation s -2.0 eV: gap 3.165 eV, p mod 1 = 0.7500, anion Z* = -3.156
TB H: p mod 1 = 0.000000; least gap on path H->WZ 4.891 eV
TB path u: [0.5, 0.4792, 0.4583, 0.4375, 0.4167, 0.3958, 0.375]
TB path p: [0.0, 0.1163, 0.2342, 0.3555, 0.4815, 0.6127, 0.7487]
TB weak hopping, u = 0.42: p mod 1 = 0.4798
sigma (e/A): ideal WZ/ZB 0.0000, H/ZB -0.7500
sigma (e/A): Z=3 under Z=2, two terminations 0.2500, -0.7500
model: Z = 3, nu = 0.5
substrate: a = 3.20 A, c/a = 1.63, u = 0.37546, A = 8.8681 A^2
substrate: e/A = 1.8067, P_ZB = 1.3550 C/m^2 = 8.457e+14 e/cm^2
substrate: P_H = 1.3500, P_ZBref = -0.0050 C/m^2
layer: a = 3.10 A, c/a = 1.60, u = 0.38021, A = 8.3225 A^2
layer: e/A = 1.9251, P_ZB = 1.4438 C/m^2 = 9.012e+14 e/cm^2
layer: P_H = 1.3837, P_ZBref = -0.0602 C/m^2
layer: e33 = 3.0080, e31 proper = -1.5040, improper = -2.8877 C/m^2
strain eps = 0.03226, eps3 = -0.01613, strained u = 0.39333
P_ZB(layer) - P_ZB(substrate) = 0.0888 C/m^2
2 eps P_ZB = 0.0932, -2 eps P_ZBref = 0.0039 C/m^2
d(error)/d(eps) at eps=0, schemes a, b, c (C/m^2): [0.0, 2.888, 0.12]
sigma exact = 0.1937 C/m^2 = 1.209e+14 e/cm^2
sigma (a) H, improper = 0.2012 C/m^2, error +0.0074 C/m^2 = +4.65e+12 e/cm^2
sigma (b) ZB, improper = 0.2900 C/m^2, error +0.0963 C/m^2 = +6.01e+13 e/cm^2
sigma (c) ZB, proper = 0.2007 C/m^2, error +0.0070 C/m^2 = +4.37e+12 e/cm^2
every check passed
```
